# Averaged cross-spectra for weak contact noise beneath two noisy amplifiers: a program that tests the result

```python
"""Cross-spectrum recovery of weak contact noise beneath two amplifiers.

Result under test: for x = v + a and y = v + b with independent Gaussian
noises of one-sided densities S (contact), A and B (amplifiers), the averaged
cross-periodogram P = 2 X conj(Y) / (fs sum w^2) has mean S, and its residual
background falls as sqrt(A B / M) with M independent records.  Noise common
to both channels leaves a floor that does not fall.

Symbols: fs sampling rate, w Hann window, R contact resistance, K strength of
the 1/f noise K V^2 / f, V contact voltage, T temperature.
Densities are in V^2/Hz.
"""
import itertools
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.special import gammaln

rng = np.random.default_rng(20240611)

# ---------------- example parameters ----------------
T = 300.0
rho_c = 1e-7                       # ohm cm^2, rough typical value
length_nm, width_nm = 200.0, 500.0
area_cm2 = length_nm * width_nm * 1e-14
R = rho_c / area_cm2
current = 10e-6
V = current * R
K = 1e-9
e_a, e_b, i_n = 4e-9, 5e-9, 10e-15  # V/sqrt(Hz), V/sqrt(Hz), A/sqrt(Hz)
A, B = e_a**2, e_b**2
fs, N, M_total = 51200.0, 512, 8192
df = fs / N
S_white = 4 * k_B * T * R
k0 = 10                            # bin of the 1 kHz reference frequency
f0 = k0 * df
S_flicker0 = K * V**2 / f0
S0 = S_white + S_flicker0

window = 0.5 - 0.5 * np.cos(2 * np.pi * np.arange(N) / N)
norm = 2 / (fs * np.sum(window**2))


def spectra(stream):
    """Windowed Fourier amplitudes of consecutive disjoint records."""
    return np.fft.rfft(stream.reshape(-1, N) * window, axis=1)


def block_mean(values, m):
    """Averages over disjoint blocks of m records."""
    return values.reshape(-1, m, values.shape[1]).mean(axis=1)


def rms(values):
    return np.sqrt(np.mean(np.abs(values)**2))


def records_needed(S, A_, B_, n_sigma):
    return n_sigma**2 * ((S + A_) * (S + B_) + S**2) / (2 * S**2)


# ---------------- exact check of the variance formulas ----------------
nodes, weights = np.polynomial.hermite_e.hermegauss(3)
weights = weights / weights.sum()
Sxx, Syy, Sxy = 3.0, 2.0, 1.1 + 0.7j
m_re = m_im = m_re2 = m_im2 = 0.0
for idx in itertools.product(range(3), repeat=4):
    u = nodes[list(idx)]
    p = np.prod(weights[list(idx)])
    z1, z2 = (u[0] + 1j * u[1]) / 2**0.5, (u[2] + 1j * u[3]) / 2**0.5
    X1 = np.sqrt(Sxx) * z1
    Y1 = (np.conj(Sxy) / np.sqrt(Sxx) * z1
          + np.sqrt(Syy - abs(Sxy)**2 / Sxx) * z2)
    c = X1 * np.conj(Y1)
    m_re += p * c.real
    m_im += p * c.imag
    m_re2 += p * c.real**2
    m_im2 += p * c.imag**2
assert abs(m_re + 1j * m_im - Sxy) < 1e-12
excess = Sxy.real**2 - Sxy.imag**2
assert abs(m_re2 - m_re**2 - (Sxx * Syy + excess) / 2) < 1e-12
assert abs(m_im2 - m_im**2 - (Sxx * Syy - excess) / 2) < 1e-12

# ---------------- window smoothing of a 1/f spectrum ----------------
pad = 64
kernel = np.abs(np.fft.fft(window, N * pad))**2
f_bins = np.abs(np.fft.fftfreq(N * pad) * N)
inverse_f = np.zeros_like(f_bins)
inverse_f[1:] = 1 / f_bins[1:]
smoothing = k0 * np.sum(np.roll(kernel, k0 * pad) * inverse_f) / kernel.sum()
assert abs(smoothing - 1 - 1 / (3 * k0**2)) < 3e-4

# ---------------- simulated time streams ----------------
L = N * M_total
amp_a = e_a * np.sqrt(fs / 2) * rng.standard_normal(L)
amp_b = e_b * np.sqrt(fs / 2) * rng.standard_normal(L)
shape = np.fft.rfft(rng.standard_normal(L))
f_long = np.fft.rfftfreq(L, 1 / fs)
density = np.zeros_like(f_long)
density[1:] = S_white + K * V**2 / f_long[1:]
contact = np.fft.irfft(shape * np.sqrt(density * fs / 2), L)
del shape, density, f_long

# ---------------- amplifiers alone: residual background ----------------
Fa, Fb = spectra(amp_a), spectra(amp_b)
bins = slice(10, 246)
n_bins = 236
assert abs(norm * np.mean(np.abs(Fa[:, bins])**2) / A - 1) < 0.01
assert abs(norm * np.mean(np.abs(Fb[:, bins])**2) / B - 1) < 0.01
cross_amp = norm * (Fa * np.conj(Fb))[:, bins]

for m in (1, 4, 16, 64):
    law = (np.sqrt(np.pi * A * B) / 2
           * np.exp(gammaln(m + 0.5) - gammaln(m)) / m)
    seen = np.mean(np.abs(block_mean(cross_amp, m)))
    assert abs(seen / law - 1) < 0.015

# Half-overlapped records: 64 disjoint ones against 127 overlapped ones
half = N // 2
Ga = spectra(np.roll(amp_a, -half))
Gb = spectra(np.roll(amp_b, -half))
cross_shift = norm * (Ga * np.conj(Gb))[:, bins]
del Ga, Gb, Fa, Fb
m1, m2 = 64, 127
sum_plain = cross_amp.reshape(-1, m1, n_bins).sum(axis=1)
sum_shift = cross_shift.reshape(-1, m1, n_bins)[:, :m1 - 1].sum(axis=1)
overlap_seen = (rms((sum_plain + sum_shift) / m2) / rms(sum_plain / m1))**2
rho_half = np.sum(window[:half] * window[half:]) / np.sum(window**2)
assert abs(rho_half - 1 / 6) < 1e-12
overlap_law = m1 * (1 + 2 * (1 - 1 / m2) / 36) / m2
assert abs(overlap_seen / overlap_law - 1) < 0.04
del cross_shift

# ---------------- full measurement: only x and y are used ----------------
X, Y = spectra(contact + amp_a), spectra(contact + amp_b)
cross = norm * X * np.conj(Y)
auto_x, auto_y = norm * np.abs(X)**2, norm * np.abs(Y)**2
del X, Y
k_all = np.arange(N // 2 + 1)
S_true = np.zeros(k_all.size)
S_true[1:] = S_white + K * V**2 / (k_all[1:] * df) * (1 + 1 / (3 * k_all[1:]**2))


def real_part_and_error(m):
    """Real part and its standard error, both from the data alone."""
    c = block_mean(cross, m)
    var = (block_mean(auto_x, m) * block_mean(auto_y, m)
           + c.real**2 - c.imag**2) / (2 * m)
    return c.real, np.sqrt(var)


re_256, err_256 = real_part_and_error(256)
z_rms = rms(((re_256 - S_true) / err_256)[:, bins])
assert abs(z_rms - 1) < 0.05

table = []
S_b = S_true[bins]
for m in 4**np.arange(7):
    r_amp = rms(block_mean(cross_amp, m))
    r_im = rms(block_mean(cross[:, bins], m).imag)
    law_amp = np.sqrt(A * B / m)
    law_im = np.sqrt(np.mean((S_b + A) * (S_b + B) - S_b**2) / (2 * m))
    # sampling error of an r.m.s. value from a finite number of estimates
    tol = 3 / np.sqrt(M_total // m * n_bins) + 0.005
    assert abs(r_amp / law_amp - 1) < tol
    assert abs(r_im / law_im - 1) < tol
    table.append((m, r_amp, law_amp, r_im, law_im))
table = np.array(table)
slope_amp = np.polyfit(np.log(table[:, 0]), np.log(table[:, 1]), 1)[0]
slope_im = np.polyfit(np.log(table[:, 0]), np.log(table[:, 3]), 1)[0]
assert abs(slope_amp + 0.5) < 0.015 and abs(slope_im + 0.5) < 0.015

# ---------------- separate white and 1/f parts ----------------
re_all, err_all = real_part_and_error(M_total)
re_all, err_all = re_all[0], err_all[0]
assert abs(re_all[k0] - S_true[k0]) < 4 * err_all[k0]
fit_k = np.arange(4, 251)
rho_bins = np.abs(np.fft.fft(window**2)) / np.sum(window**2)
assert np.allclose(rho_bins[1:3]**2, [4 / 9, 1 / 36])
distance = np.abs(fit_k[:, None] - fit_k[None, :])
cov = np.outer(err_all[fit_k], err_all[fit_k]) * rho_bins[distance]**2
design = np.column_stack([np.ones(fit_k.size),
                          k0 / fit_k * (1 + 1 / (3 * fit_k**2))])
scale = 1e-18                      # keeps the linear algebra well scaled
solved = np.linalg.solve(cov / scale**2, design)
fit_cov = np.linalg.inv(design.T @ solved)
fit = fit_cov @ (solved.T @ (re_all[fit_k] / scale)) * scale
fit_err = np.sqrt(np.diag(fit_cov)) * scale
assert abs(fit[0] - S_white) < 4 * fit_err[0] < 0.4 * S_white
assert abs(fit[1] - S_flicker0) < 4 * fit_err[1] < 0.4 * S_flicker0
R_fit, R_err = fit[0] / (4 * k_B * T), fit_err[0] / (4 * k_B * T)
K_fit, K_err = fit[1] * f0 / V**2, fit_err[1] * f0 / V**2
del auto_x, auto_y, cross

# ---------------- floor from common noise, exaggerated ----------------
i_big, gamma = 10e-12, 0.2


def current_stream(voltage_stream, e_density):
    own = rng.standard_normal(L) * np.sqrt(fs / 2)
    return i_big * (gamma * voltage_stream / e_density
                    + np.sqrt(1 - gamma**2) * own)


node = R * (current_stream(amp_a, e_a) + current_stream(amp_b, e_b))
cross_floor = norm * (spectra(amp_a + node)
                      * np.conj(spectra(amp_b + node)))[:, bins]
floor_law = 2 * R**2 * i_big**2 + R * gamma * i_big * (e_a + e_b)
floor_seen = cross_floor.real.mean()
assert abs(floor_seen / floor_law - 1) < 0.03
floor_rms_64 = rms(block_mean(cross_floor, 64))
floor_rms_4096 = rms(block_mean(cross_floor, 4096))
assert floor_rms_4096 > 0.95 * floor_law    # no further fall towards zero
assert floor_rms_64 / floor_rms_4096 < 2    # independent noise would give 8

# ---------------- neglected effects for the example ----------------
tap_ohm, sheet_ohm, bias_ohm, cap_F, kappa = 5.0, 50.0, 1e5, 50e-12, 100.0
tap = 4 * k_B * T * tap_ohm / S0
u = length_nm * 1e-7 / np.sqrt(rho_c / sheet_ohm)
crowding = u / np.tanh(u) - 1
amp_current = (2 * R**2 * i_n**2 + R * i_n * (e_a + e_b)) / S0
bias_noise = 4 * k_B * T / bias_ohm * R**2 / S0
capacitive = 2 * np.pi * f0 * R * cap_F * (A + B) / S0
s = q_e * V / (2 * k_B * T)
shot = s / np.tanh(s) - 1
radius = np.sqrt(area_cm2 * 1e-4 / np.pi)
heating = current**2 * R / (4 * kappa * radius)
M5 = records_needed(S0, A, B, 5)
M5_flicker = records_needed(S0, 1.1 * A, 1.1 * B, 5)
M_mag = np.pi * A * B / (4 * S0**2)

# ---------------- report ----------------
print(f"contact: {length_nm:.0f} nm x {width_nm:.0f} nm, "
      f"resistivity {rho_c:.0e} ohm cm2, R = {R:.1f} ohm")
print(f"T = {T:.0f} K, current = {current*1e6:.1f} uA, "
      f"V = {V*1e3:.2f} mV, J = {current/area_cm2:.2e} A/cm2, K = {K:.1e}")
print(f"white contact noise 4kTR = {S_white:.3e} V2/Hz")
print(f"1/f contact noise at {f0:.0f} Hz = {S_flicker0:.3e} V2/Hz")
print(f"total contact noise S at {f0:.0f} Hz = {S0:.3e} V2/Hz "
      f"= {np.sqrt(S0)*1e9:.3f} nV/sqrt(Hz)")
print(f"amplifier A = {A:.2e}, B = {B:.2e}, "
      f"sqrt(AB) = {np.sqrt(A*B):.2e} V2/Hz")
print(f"S/sqrt(AB) = {S0/np.sqrt(A*B):.4f}, S/A = {S0/A:.4f}")
print(f"fs = {fs/1e3:.1f} kHz, N = {N}, bin = {df:.0f} Hz, "
      f"record = {N/fs*1e3:.1f} ms, M = {M_total}, "
      f"total = {L/fs:.2f} s")
print(f"records for 5 sigma in one bin = {M5:.1f}, time = {M5*N/fs:.2f} s")
print(f"records where the false magnitude signal equals S = {M_mag:.1f}")
print("residuals in V2/Hz: M, amplifiers only (seen, law), "
      "imaginary part with contact (seen, law)")
for row in table:
    print(f"  {int(row[0]):5d}  {row[1]:.3e}  {row[2]:.3e}  "
          f"{row[3]:.3e}  {row[4]:.3e}")
print(f"fitted exponent, amplifiers only = {slope_amp:.4f}")
print(f"fitted exponent, imaginary part = {slope_im:.4f}")
print(f"r.m.s. deviation over data-derived error bar = {z_rms:.4f}")
print(f"overlap variance ratio (127 half-overlapped / 64 disjoint): "
      f"seen {overlap_seen:.4f}, law {overlap_law:.4f}")
print(f"recovered S at {f0:.0f} Hz, single bin = {re_all[k0]:.3e} "
      f"+- {err_all[k0]:.1e} V2/Hz")
print(f"fitted white part = {fit[0]:.3e} +- {fit_err[0]:.1e} V2/Hz")
print(f"fitted 1/f part at {f0:.0f} Hz = {fit[1]:.3e} "
      f"+- {fit_err[1]:.1e} V2/Hz")
print(f"recovered R = {R_fit:.2f} +- {R_err:.2f} ohm")
print(f"recovered K = {K_fit:.3e} +- {K_err:.1e}")
print(f"window smoothing factor of 1/f at bin {k0} = {smoothing:.5f}")
print(f"floor test: current noise {i_big*1e12:.0f} pA/sqrt(Hz), "
      f"correlation {gamma:.1f}")
print(f"  floor seen = {floor_seen:.3e}, law = {floor_law:.3e} V2/Hz")
print(f"  r.m.s. cross-spectrum at M = 64: {floor_rms_64:.3e}, "
      f"at M = 4096: {floor_rms_4096:.3e} V2/Hz")
print(f"neglected effects, relative to S at {f0:.0f} Hz unless stated:")
print(f"  shared tap resistance {tap_ohm:.0f} ohm: {tap*100:.2f} %")
print(f"  current crowding, sheet {sheet_ohm:.0f} ohm/sq: "
      f"R seen at the fed edge higher by {crowding*100:.2f} %")
print(f"  amplifier current noise {i_n*1e15:.0f} fA/sqrt(Hz), "
      f"full correlation: {amp_current*100:.3f} %")
print(f"  bias resistor {bias_ohm/1e3:.0f} kohm: {bias_noise*100:.3f} %")
print(f"  input capacitance {cap_F*1e12:.0f} pF, imaginary part, "
      f"upper bound: {capacitive*100:.3f} %")
print(f"  shot-noise correction to 4kTR: {shot*100:.4f} %")
print(f"  self-heating, conductivity {kappa:.0f} W/(m K): "
      f"{heating*1e3:.3f} mK")
print(f"  amplifier densities 10 % higher from their 1/f noise: "
      f"5 sigma needs {M5_flicker:.1f} records")
print("finished without a failed check")
```

Output:

```
contact: 200 nm x 500 nm, resistivity 1e-07 ohm cm2, R = 100.0 ohm
T = 300 K, current = 10.0 uA, V = 1.00 mV, J = 1.00e+04 A/cm2, K = 1.0e-09
white contact noise 4kTR = 1.657e-18 V2/Hz
1/f contact noise at 1000 Hz = 1.000e-18 V2/Hz
total contact noise S at 1000 Hz = 2.657e-18 V2/Hz = 1.630 nV/sqrt(Hz)
amplifier A = 1.60e-17, B = 2.50e-17, sqrt(AB) = 2.00e-17 V2/Hz
S/sqrt(AB) = 0.1328, S/A = 0.1660
fs = 51.2 kHz, N = 512, bin = 100 Hz, record = 10.0 ms, M = 8192, total = 81.92 s
records for 5 sigma in one bin = 926.3, time = 9.26 s
records where the false magnitude signal equals S = 44.5
residuals in V2/Hz: M, amplifiers only (seen, law), imaginary part with contact (seen, law)
      1  2.000e-17  2.000e-17  1.538e-17  1.539e-17
      4  9.999e-18  1.000e-17  7.692e-18  7.694e-18
     16  4.986e-18  5.000e-18  3.839e-18  3.847e-18
     64  2.497e-18  2.500e-18  1.918e-18  1.923e-18
    256  1.246e-18  1.250e-18  9.509e-19  9.617e-19
   1024  6.199e-19  6.250e-19  4.753e-19  4.809e-19
   4096  3.131e-19  3.125e-19  2.418e-19  2.404e-19
fitted exponent, amplifiers only = -0.5003
fitted exponent, imaginary part = -0.5004
r.m.s. deviation over data-derived error bar = 1.0071
overlap variance ratio (127 half-overlapped / 64 disjoint): seen 0.5265, law 0.5317
recovered S at 1000 Hz, single bin = 2.364e-18 +- 1.8e-19 V2/Hz
fitted white part = 1.625e-18 +- 1.8e-20 V2/Hz
fitted 1/f part at 1000 Hz = 1.036e-18 +- 5.3e-20 V2/Hz
recovered R = 98.08 +- 1.06 ohm
recovered K = 1.036e-09 +- 5.3e-11
window smoothing factor of 1/f at bin 10 = 1.00337
floor test: current noise 10 pA/sqrt(Hz), correlation 0.2
  floor seen = 3.778e-18, law = 3.800e-18 V2/Hz
  r.m.s. cross-spectrum at M = 64: 4.802e-18, at M = 4096: 3.796e-18 V2/Hz
neglected effects, relative to S at 1000 Hz unless stated:
  shared tap resistance 5 ohm: 3.12 %
  current crowding, sheet 50 ohm/sq: R seen at the fed edge higher by 6.58 %
  amplifier current noise 10 fA/sqrt(Hz), full correlation: 0.339 %
  bias resistor 100 kohm: 0.062 %
  input capacitance 50 pF, imaginary part, upper bound: 0.048 %
  shot-noise correction to 4kTR: 0.0125 %
  self-heating, conductivity 100 W/(m K): 0.140 mK
  amplifier densities 10 % higher from their 1/f noise: 5 sigma needs 1094.3 records
finished without a failed check
```
